# Why mode partition at interface cracks drifts with element size: verification in Python

```python
"""Crack closure at a bimaterial interface: total versus opening/sliding parts.

Result under test, for closure length D and near-tip field K:
  total = G = |K|^2 / (Estar cosh(pi eps)^2), independent of D;
  opening part / G = [1 + A cos(2 psi_L + 2 eps ln(D/L) + phi)] / 2.
Here psi_L = arg(K L^(i eps)), A = 1/|Gamma(2+2i eps)| and
phi = 2 arg Gamma(1/2+i eps) - arg Gamma(2+2i eps).
The crack is y=0, x<0; material 1 is above, material 2 below.
Traction is sigma_yy + i sigma_xy; opening is delta_y + i delta_x.
Plane strain. Lengths in nm, moduli in GPa, so GPa nm = J/m^2.
"""
from types import SimpleNamespace
import numpy as np
from scipy.special import loggamma
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def make_pair(E1, nu1, E2, nu2):
    mu1, mu2 = E1 / (2 * (1 + nu1)), E2 / (2 * (1 + nu2))
    k1, k2 = 3 - 4 * nu1, 3 - 4 * nu2
    a = (k1 / mu1 + 1 / mu2) / 2
    b = (k2 / mu2 + 1 / mu1) / 2
    Estar = 2 / ((1 - nu1**2) / E1 + (1 - nu2**2) / E2)
    return SimpleNamespace(mu1=mu1, mu2=mu2, k1=k1, k2=k2, a=a, b=b,
                           eps=np.log(a / b) / (2 * np.pi), Estar=Estar)


def displacement(x, y, upper, K, m, c=0):
    """u+iv from the complex potentials; c adds the next singular-family term."""
    z = x + 1j * y
    turn = np.pi / 2 if upper else -np.pi / 2
    theta = np.angle(z * np.exp(-1j * turn)) + turn
    logz = np.log(np.abs(z)) + 1j * theta
    q = 0.5 - 1j * m.eps
    F0 = np.conj(K) / np.sqrt(2 * np.pi) * m.a * m.b / (m.a + m.b)

    def primitive(l):
        return F0 * (np.exp(q * l) / q + c * np.exp((q + 1) * l) / (q + 1))

    F = F0 * np.exp((q - 1) * logz) * (1 + c * z)
    own, other, mu, kap = ((m.a, m.b, m.mu1, m.k1) if upper
                           else (m.b, m.a, m.mu2, m.k2))
    return (kap * primitive(logz) / own - primitive(np.conj(logz)) / other
            - 2j * y * np.conj(F) / own) / (2 * mu)


def traction(r, K, m, c=0):
    return K * r**(-0.5 + 1j * m.eps) * (1 + np.conj(c) * r) / np.sqrt(2 * np.pi)


def opening(s, K, m, c=0):
    jump = (displacement(-s, 0.0, True, K, m, c)
            - displacement(-s, 0.0, False, K, m, c))
    return 1j * np.conj(jump)


def stress_and_gradient(x, y, upper, K, m):
    """Hooke's law applied to finite differences of the displacement."""
    s = 1e-4 * np.hypot(x, y)
    gx = (displacement(x + s, y, upper, K, m)
          - displacement(x - s, y, upper, K, m)) / (2 * s)
    gy = (displacement(x, y + s, upper, K, m)
          - displacement(x, y - s, upper, K, m)) / (2 * s)
    mu, kap = (m.mu1, m.k1) if upper else (m.mu2, m.k2)
    lam = mu * (3 - kap) / (kap - 1)
    exx, eyy, gxy = gx.real, gy.imag, gy.real + gx.imag
    sxx = lam * (exx + eyy) + 2 * mu * exx
    syy = lam * (exx + eyy) + 2 * mu * eyy
    sxy = mu * gxy
    energy = (sxx * exx + syy * eyy + sxy * gxy) / 2
    return sxx, syy, sxy, gx, energy


def contour_release(radius, K, m):
    nodes, weights = np.polynomial.legendre.leggauss(60)
    result = 0.0
    for upper, start in ((True, 0.0), (False, -np.pi)):
        th = start + np.pi * (nodes + 1) / 2
        nx, ny = np.cos(th), np.sin(th)
        sxx, syy, sxy, gx, W = stress_and_gradient(
            radius * nx, radius * ny, upper, K, m)
        work = ((sxx * nx + sxy * ny) * gx.real
                + (sxy * nx + syy * ny) * gx.imag)
        result += np.sum(weights * np.pi / 2 * radius * (W * nx - work))
    return result


def closure_parts(D, K, m, c=0):
    """Quadrature of the two crack-closure work integrals."""
    nodes, weights = np.polynomial.legendre.leggauss(200)
    x = (nodes + 1) / 2
    th = np.pi / 2 * x**3
    dr = (D * np.sin(2 * th) * np.pi / 2 * 3 * x**2) * weights / 2
    t = traction(D * np.sin(th)**2, K, m, c)
    d = opening(D * np.cos(th)**2, K, m, c)
    return (np.sum(t.real * d.real * dr) / (2 * D),
            np.sum(t.imag * d.imag * dr) / (2 * D))


def split_constants(eps):
    lg = loggamma(2 + 2j * eps)
    return np.exp(-lg.real), 2 * loggamma(0.5 + 1j * eps).imag - lg.imag


def element_stiffness(mu, kap):
    lam = mu * (3 - kap) / (kap - 1)
    C = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, mu]])
    stiff = np.zeros((8, 8))
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for p in points:
        for q in points:
            dx = np.array([-(1 - q), 1 - q, q, -q])
            dy = np.array([-(1 - p), -p, p, 1 - p])
            B = np.zeros((3, 8))
            B[0, 0::2], B[1, 1::2] = dx, dy
            B[2, 0::2], B[2, 1::2] = dy, dx
            stiff += B.T @ C @ B / 4
    return stiff


def finite_elements(N, R, K0, m, released=0):
    """Tip force, opening and energy for the two loads K0 and i*K0."""
    M, h, tip = 2 * N, R / N, N + released
    base_count = (M + 1)**2
    I, J = [v.ravel() for v in np.meshgrid(np.arange(M), np.arange(M))]
    up = J >= N

    def node(i, j):
        return np.where(up & (j == N) & (i < tip),
                        base_count + i, j * (M + 1) + i)

    conn = np.stack([node(I, J), node(I + 1, J),
                     node(I + 1, J + 1), node(I, J + 1)], axis=1)
    dofs = np.stack([2 * conn, 2 * conn + 1], axis=2).reshape(-1, 8)
    ke_up = element_stiffness(m.mu1, m.k1)
    ke_low = element_stiffness(m.mu2, m.k2)
    values = np.where(up[:, None, None], ke_up, ke_low)
    size = 2 * (base_count + tip)
    A = coo_matrix((values.ravel(), (np.repeat(dofs, 8, axis=1).ravel(),
                                   np.tile(dofs, (1, 8)).ravel())),
                   shape=(size, size)).tocsr()

    ids = np.arange(base_count)
    ix = np.concatenate([ids % (M + 1), np.arange(tip)])
    iy = np.concatenate([ids // (M + 1), np.full(tip, N)])
    above = (iy > N) | (np.arange(base_count + tip) >= base_count)
    edge = (ix == 0) | (ix == M) | (iy == 0) | (iy == M)
    u = np.zeros((size, 2))
    for col, K in enumerate((K0, 1j * K0)):
        for side in (True, False):
            n = np.where(edge & (above == side))[0]
            U = displacement((ix[n] - N) * h, (iy[n] - N) * h, side, K, m)
            u[2 * n, col], u[2 * n + 1, col] = U.real, U.imag
    fixed = np.repeat(edge, 2)
    free = np.where(~fixed)[0]
    held = np.where(fixed)[0]
    rows = A[free]
    rhs = -(rows[:, held] @ u[held])
    factor = splu(rows[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    u[free] = factor.solve(rhs)

    tip_node = N * (M + 1) + tip
    force = np.zeros((2, 2))
    for e in np.where(up & np.any(conn == tip_node, axis=1))[0]:
        loc = int(np.where(conn[e] == tip_node)[0][0])
        force -= (ke_up @ u[dofs[e]])[2 * loc:2 * loc + 2]
    top = base_count + tip - 1
    bottom = N * (M + 1) + tip - 1
    gap = u[2 * top:2 * top + 2] - u[2 * bottom:2 * bottom + 2]
    return SimpleNamespace(h=h, force=force, gap=gap, energy=u.T @ (A @ u) / 2)


def fe_parts(sol, psi):
    load = np.array([np.cos(psi), np.sin(psi)])
    product = (sol.force @ load) * (sol.gap @ load) / (2 * sol.h)
    return product[1], product[0]


def fe_share(sol, psi):
    op, sl = fe_parts(sol, psi)
    return op / (op + sl)


# Rough typical elastic inputs; chosen load and reference length.
E_cu, nu_cu, E_di, nu_di = 120.0, 0.34, 10.0, 0.25
G, L, R = 1.0, 1000.0, 2000.0
psi = np.deg2rad(15.0)
pair = make_pair(E_cu, nu_cu, E_di, nu_di)
eps = pair.eps
Kabs = np.sqrt(G * pair.Estar) * np.cosh(np.pi * eps)
K0 = Kabs * L**(-1j * eps)
K = K0 * np.exp(1j * psi)
A, phi = split_constants(eps)


def predicted_share(D, phase=psi):
    return (1 + A * np.cos(2 * phase + 2 * eps * np.log(D / L) + phi)) / 2


# Interface traction from both solids, and the closed-form opening.
for r in (30.0, 400.0):
    for side in (True, False):
        _, syy, sxy, _, _ = stress_and_gradient(r, 0.0, side, K, pair)
        assert abs(syy + 1j * sxy - traction(r, K, pair)) < 1e-6 * Kabs / r**0.5
        _, syy, sxy, _, _ = stress_and_gradient(-r, 0.0, side, K, pair)
        assert abs(syy + 1j * sxy) < 1e-6 * Kabs / r**0.5
    formula = (8 * K * r**(0.5 + 1j * eps) / np.sqrt(2 * np.pi)
               / (pair.Estar * (1 + 2j * eps) * np.cosh(np.pi * eps)))
    assert abs(opening(r, K, pair) / formula - 1) < 1e-10

J_value = contour_release(300.0, K, pair)
assert abs(J_value / G - 1) < 1e-5

# Closure integrals against the gamma-function result.
for D in (0.1, 25.0, 200.0):
    for phase in np.deg2rad([-50.0, 15.0, 70.0]):
        op, sl = closure_parts(D, K0 * np.exp(1j * phase), pair)
        assert abs(op + sl - G) < 1e-7
        assert abs(op / G - predicted_share(D, phase)) < 1e-7

# A phase that makes the opening part negative.
phase_min = (np.pi - phi) / 2
negative_part = closure_parts(L, K0 * np.exp(1j * phase_min), pair)[0]
assert A > 1 and negative_part < 0
assert abs(negative_part / G - (1 - A) / 2) < 1e-7

# The next field term leaves only a second-order error in the total.
c_test = np.exp(0.7j) / R
for D in (400.0, 800.0):
    error = sum(closure_parts(D, K, pair, c_test)) / G - 1
    expected = -(abs(c_test) * D)**2 * (1 + 4 * eps**2) / 24
    assert abs(error - expected) < 1e-7

# Real finite-element meshes, with no fitted constants.
counts = (10, 20, 40, 80)
solutions = {n: finite_elements(n, R, K0, pair) for n in counts}
phases = np.linspace(0, np.pi, 181)
worst = {n: max(abs(sum(fe_parts(solutions[n], p)) / G - 1) for p in phases)
         for n in counts}
assert worst[80] < 0.02 and worst[80] < 0.3 * worst[10]
shares = {n: fe_share(solutions[n], psi) for n in counts}
drift_fe = shares[80] - shares[10]
drift_formula = predicted_share(R / 80) - predicted_share(R / 10)
# The coarse mesh has h/R=0.1; this tolerance allows its finite-region error.
assert abs(drift_fe - drift_formula) < 0.03
# Nodal closure can have a small phase constant different from the integral.
assert abs(shares[80] - predicted_share(R / 80)) < 0.05

# Refinement must be undone by rotating the applied load.
rotated_share = fe_share(solutions[80], psi + eps * np.log(2))
assert abs(rotated_share - shares[40]) < 0.01
assert abs(shares[80] - shares[40]) > 0.03

# Unequal stiffnesses but zero oscillation index, at its most sensitive load.
mu_control = 10.0
control = make_pair(2 * mu_control * 1.1, 0.1,
                    2 * (mu_control / 4) * 1.4, 0.4)
assert abs(control.eps) < 1e-12
K_control = np.sqrt(G * control.Estar)
control_share = {n: fe_share(finite_elements(n, R, K_control, control), np.pi / 4)
                 for n in (20, 80)}
control_drift = control_share[80] - control_share[20]
assert abs(control_drift) < 0.02

# The copper pair must drift with the sign and size given by the formula.
active = {}
for degrees in (15, 45):
    phase = np.deg2rad(degrees)
    measured = fe_share(solutions[80], phase) - fe_share(solutions[20], phase)
    expected = predicted_share(R / 80, phase) - predicted_share(R / 20, phase)
    assert abs(measured - expected) < 0.03
    active[degrees] = (measured, expected)
assert abs(active[15][0]) > 0.08

# Release one node: energy loss equals half old force times new opening.
after = finite_elements(10, R, K0, pair, released=1)
load = np.array([np.cos(psi), np.sin(psi)])
energy_drop = load @ (solutions[10].energy - after.energy) @ load
closure_work = (solutions[10].force @ load) @ (after.gap @ load) / 2
assert abs(energy_drop / closure_work - 1) < 1e-7

# Convert the mesh-dependent split to a phase at the fixed length L.
recovered = {}
for n in counts:
    cosine = (2 * shares[n] - 1) / A
    recovered[n] = np.rad2deg((np.arccos(cosine) - phi
                               - 2 * eps * np.log(R / n / L)) / 2)
    assert abs(recovered[n] - np.rad2deg(psi)) < 3

# Partial estimates of neglected effects, using rough typical copper data.
# The traction distance is not the extent of yielding, which depends on the
# von Mises stress. The layer figures count only the linear field term, so
# they do not bound the full finite-body error.
yield_stress = 0.4
yield_distance = (Kabs / yield_stress)**2 / (2 * np.pi)
contact = L * np.exp((-np.sign(eps) * np.pi / 2 - psi
                      + np.arctan(2 * eps)) / eps)
assert opening(contact * 1.1, K, pair).real > 0
assert opening(contact * 0.9, K, pair).real < 0
C11, C12, C44 = 168.0, 121.0, 75.0
bulk3 = C11 + 2 * C12
E100 = (C11 - C12) * bulk3 / (C11 + C12)
E111 = 3 * C44 * bulk3 / (bulk3 + C44)
eps100 = make_pair(E100, (1 - E100 / bulk3) / 2, E_di, nu_di).eps
eps111 = make_pair(E111, (1 - E111 / bulk3) / 2, E_di, nu_di).eps
softening = 0.04
eps_warm = make_pair(E_cu * (1 - softening), nu_cu, E_di, nu_di).eps


def layer_effect(D):
    changes = []
    for angle in np.linspace(0, 2 * np.pi, 24, endpoint=False):
        op, sl = closure_parts(D, K, pair, np.exp(1j * angle) / R)
        changes.append(abs(op / (op + sl) - predicted_share(D)))
    return max(changes)


layer_total = (200.0 / R)**2 * (1 + 4 * eps**2) / 24

print(f"Copper: E = {E_cu:.0f} GPa, Poisson ratio = {nu_cu:.2f}")
print(f"Dielectric: E = {E_di:.0f} GPa, Poisson ratio = {nu_di:.2f}")
print(f"Shear moduli Cu, dielectric = {pair.mu1:.3f}, {pair.mu2:.3f} GPa")
print(f"kappa Cu, dielectric = {pair.k1:.2f}, {pair.k2:.2f} (no unit)")
print(f"Compliances a, b = {pair.a:.5f}, {pair.b:.5f} 1/GPa")
print(f"Oscillation index eps = {eps:.5f} (no unit)")
print(f"Effective modulus Estar = {pair.Estar:.3f} GPa")
print(f"Chosen G = {G:.3f} J/m^2; contour G = {J_value:.6f} J/m^2")
print(f"|K| = {Kabs:.4f} GPa nm^0.5 = {Kabs * 1e3 * 1e-9**0.5:.4f} MPa m^0.5")
print(f"Load phase = {np.rad2deg(psi):.1f} deg at L = {L:.0f} nm")
print(f"Region half-width and layer length = {R:.0f} nm")
print(f"Split amplitude A = {A:.5f}; phi = {np.rad2deg(phi):.3f} deg")
print(f"Lowest possible opening part = {negative_part:.5f} J/m^2")
print(f"Full period in size: factor 10^{np.pi / abs(eps) / np.log(10):.2f}")
print(f"Phase turn of K h^(i eps) per halving = {np.rad2deg(-eps * np.log(2)):.3f} deg")
print(f"Largest share change per halving, bound = {A * abs(eps) * np.log(2):.4f}")
print("Closure integral: size nm, opening, sliding, total J/m^2")
for n in counts:
    D = R / n
    op, sl = closure_parts(D, K, pair)
    print(f"  {D:5.0f}  {op:.5f}  {sl:.5f}  {op + sl:.5f}")
print("Finite elements: size nm, opening, sliding, total J/m^2")
for n in counts:
    op, sl = fe_parts(solutions[n], psi)
    print(f"  {R / n:5.0f}  {op:.5f}  {sl:.5f}  {op + sl:.5f}")
print("FE: size nm, opening share, recovered phase deg, worst total error %")
for n in counts:
    print(f"  {R / n:5.0f}  {shares[n]:.5f}  {recovered[n]:.3f}  {100 * worst[n]:.3f}")
print(f"Share drift 200 to 25 nm: FE {drift_fe:.5f}, formula {drift_formula:.5f}")
print(f"Share at 50 nm = {shares[40]:.5f}; at 25 nm, load rotated = {rotated_share:.5f}")
for degrees, (measured, expected) in active.items():
    print(f"Drift 100 to 25 nm, {degrees} deg: FE {measured:.5f}, formula {expected:.5f}")
print(f"Drift 100 to 25 nm, eps=0 control, 45 deg: FE {control_drift:.5f}")
print(f"Node release: energy drop {energy_drop:.6f} GPa nm^2")
print(f"Node release: closure work {closure_work:.6f} GPa nm^2")
print(f"Rough Cu yield stress = {yield_stress * 1000:.0f} MPa")
print(f"Distance where traction reaches yield = {yield_distance:.2f} nm")
print(f"Outermost face interpenetration distance = {contact:.3e} nm")
print(f"Rough Cu C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Cu substitutes: E100 = {E100:.1f}, E111 = {E111:.1f} GPa")
print(f"Corresponding eps: {eps100:.5f}, {eps111:.5f} (no unit)")
print(f"Warm Cu, modulus down {100 * softening:.0f}%: eps = {eps_warm:.5f}")
print(f"Layer term: total error at 200 nm = {100 * layer_total:.4f}%")
print(f"Layer term: share change at 200 nm up to {layer_effect(200.0):.5f}")
print(f"Layer term: share change at 25 nm up to {layer_effect(25.0):.5f}")
print("OK")
```

Printed output:

```
Copper: E = 120 GPa, Poisson ratio = 0.34
Dielectric: E = 10 GPa, Poisson ratio = 0.25
Shear moduli Cu, dielectric = 44.776, 4.000 GPa
kappa Cu, dielectric = 1.64, 2.00 (no unit)
Compliances a, b = 0.14331, 0.26117 1/GPa
Oscillation index eps = -0.09551 (no unit)
Effective modulus Estar = 19.778 GPa
Chosen G = 1.000 J/m^2; contour G = 1.000000 J/m^2
|K| = 4.6490 GPa nm^0.5 = 0.1470 MPa m^0.5
Load phase = 15.0 deg at L = 1000 nm
Region half-width and layer length = 2000 nm
Split amplitude A = 1.01181; phi = 25.870 deg
Lowest possible opening part = -0.00590 J/m^2
Full period in size: factor 10^14.28
Phase turn of K h^(i eps) per halving = 3.793 deg
Largest share change per halving, bound = 0.0670
Closure integral: size nm, opening, sliding, total J/m^2
    200  0.64381  0.35619  1.00000
    100  0.57851  0.42149  1.00000
     50  0.51184  0.48816  1.00000
     25  0.44497  0.55503  1.00000
Finite elements: size nm, opening, sliding, total J/m^2
    200  0.68433  0.35649  1.04082
    100  0.60619  0.41456  1.02075
     50  0.53405  0.47657  1.01062
     25  0.46492  0.54053  1.00545
FE: size nm, opening share, recovered phase deg, worst total error %
    200  0.65749  14.188  4.186
    100  0.59386  14.118  2.121
     50  0.52844  14.060  1.081
     25  0.46240  14.009  0.553
Share drift 200 to 25 nm: FE -0.19509, formula -0.19884
Share at 50 nm = 0.52844; at 25 nm, load rotated = 0.52851
Drift 100 to 25 nm, 15 deg: FE -0.13146, formula -0.13354
Drift 100 to 25 nm, 45 deg: FE -0.07289, formula -0.06948
Drift 100 to 25 nm, eps=0 control, 45 deg: FE 0.00004
Node release: energy drop 193.129618 GPa nm^2
Node release: closure work 193.129618 GPa nm^2
Rough Cu yield stress = 400 MPa
Distance where traction reaches yield = 21.50 nm
Outermost face interpenetration distance = 8.059e-03 nm
Rough Cu C11, C12, C44 = 168, 121, 75 GPa
Cu substitutes: E100 = 66.7, E111 = 190.2 GPa
Corresponding eps: -0.09094, -0.09893 (no unit)
Warm Cu, modulus down 4%: eps = -0.09495
Layer term: total error at 200 nm = 0.0432%
Layer term: share change at 200 nm up to 0.00028
Layer term: share change at 25 nm up to 0.00000
OK
```
